# Level repulsion, open leads and conductance fluctuations of order e²/h: a numerical check

```python
"""
Why conductance fluctuations are of order e^2/h.

Result under test: a window E_c = h D / L^2 of a diffusive wire holds g levels
per spin (g = conductance per spin in e^2/h). Independent levels give a count
variance g; GOE levels give (2/pi^2) ln g + c in a closed sample; leads remove
the logarithm and leave a number that does not depend on g.
Symbols: D diffusion constant, L wire length, Delta level spacing per spin,
E_Th = hbar D / L^2, beta = 1 (GOE) or 4 (GSE), T_n transmission eigenvalues.
Unfolded levels have mean spacing one.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigvalsh_tridiagonal

rng = np.random.default_rng(20)
pi = np.pi


def semicircle_staircase(energy):
    """Fraction of levels below energy for a semicircle of radius 2."""
    e = np.clip(energy, -2, 2)
    return 0.5 + e * np.sqrt(4 - e**2) / (4 * pi) + np.arcsin(e / 2) / pi


def sharp_variance(levels, width, centres):
    """Variance over samples of the level count, averaged over centres."""
    return np.mean([np.var((np.abs(levels - c) < width / 2).sum(axis=1))
                    for c in centres])


def smooth_variance(levels, width, centres):
    """The same for a Gaussian weight of standard deviation width."""
    return np.mean([np.var(np.exp(-(levels - c)**2 / (2 * width**2)).sum(axis=1))
                    for c in centres])


# ---------- closed GOE spectra: sharp and smooth windows ----------
size, samples = 200, 1200
energies = np.empty((samples, size))
for k in range(samples):
    x = rng.standard_normal((size, size))
    energies[k] = np.linalg.eigvalsh((x + x.T) / np.sqrt(2 * size))
levels = size * semicircle_staircase(energies)
independent = rng.permutation(levels.ravel()).reshape(levels.shape)

windows = np.array([2, 4, 8, 16, 32])
centres = size / 2 + np.arange(-40, 41, 4)
goe_var = np.array([sharp_variance(levels, w, centres) for w in windows])
ind_var = np.array([sharp_variance(independent, w, centres) for w in windows])
slope_theory = 2 / pi**2
slope_found = np.polyfit(np.log(windows), goe_var, 1)[0]
offset = np.mean(goe_var - slope_theory * np.log(windows))
# tolerance: about three sampling errors of the fitted slope
assert abs(slope_found - slope_theory) < 0.04
# a fixed total number of levels makes independent counts binomial
assert np.allclose(ind_var, windows * (1 - windows / size), rtol=0.10)

smooth_widths = np.array([4, 8, 16])
smooth_goe = np.array([smooth_variance(levels, s, size / 2 + np.array([-20, 0, 20]))
                       for s in smooth_widths])
# tolerance: sampling error plus a few per cent from finite window and matrix size
assert np.all(np.abs(smooth_goe - 1 / pi) < 0.045)

# ---------- GSE spectra (strong spin-orbit scattering) ----------
gse_size, gse_samples = 60, 700
gse = np.empty((gse_samples, gse_size))
for k in range(gse_samples):
    x, y = (rng.standard_normal((gse_size, gse_size))
            + 1j * rng.standard_normal((gse_size, gse_size)) for _ in range(2))
    a, b = x + x.conj().T, y - y.T
    pairs = np.linalg.eigvalsh(np.block([[a, b], [-b.conj(), a.conj()]]))
    assert np.allclose(pairs[::2], pairs[1::2], atol=1e-8)   # Kramers pairs
    gse[k] = pairs[::2]
gse_levels = gse_size * semicircle_staircase(gse / np.sqrt(np.mean(gse**2)))
smooth_gse = smooth_variance(gse_levels, 4, gse_size / 2 + np.array([-8, 0, 8]))
assert abs(smooth_gse * 4 * pi - 1) < 0.18    # sampling and finite-width error

# ---------- closed disordered lattice: does it follow the same law? ----------
nx, ny, lattice_samples, lattice_disorder = 16, 25, 150, 2.0


def chain(n):
    return -(np.eye(n, k=1) + np.eye(n, k=-1))


clean = np.kron(chain(nx), np.eye(ny)) + np.kron(np.eye(nx), chain(ny))
lattice = np.array([np.linalg.eigvalsh(
    clean + np.diag(lattice_disorder * (rng.random(nx * ny) - 0.5)))
    for _ in range(lattice_samples)])
pool = np.sort(lattice.ravel())
lattice_levels = np.searchsorted(pool, lattice) / lattice_samples
lattice_windows = np.array([2, 4])
lattice_var = np.array([sharp_variance(lattice_levels, w, np.arange(100, 171, 3))
                        for w in lattice_windows])
lattice_law = slope_theory * np.log(lattice_windows) + offset
# tolerance: sampling error plus diffusion corrections of a small sample
assert np.allclose(lattice_var, lattice_law, rtol=0.22)

# ---------- GOE cavity with M ideal open channels ----------
energy_grid = np.linspace(-2, 2, 20001)
staircase_grid = size * semicircle_staircase(energy_grid)


def open_count(energy, lead_vectors):
    """Continuous level count of H - i Q Q^T from its determinant phase."""
    weights = 1 / (energy - energies)
    k_matrix = (lead_vectors.transpose(0, 2, 1) * weights[:, None, :]) @ lead_vectors
    phases = np.arctan(np.linalg.eigvalsh(k_matrix)).sum(axis=1)
    return (energies < energy).sum(axis=1) - phases / pi


channels_open = np.array([12, 24])
open_var = []
for m in channels_open:
    # GOE eigenvectors are isotropic, so leads see random orthonormal vectors
    q = np.linalg.qr(rng.standard_normal((samples, size, m)))[0]
    low, high = np.interp([size / 2 - m / 4, size / 2 + m / 4],
                          staircase_grid, energy_grid)
    open_var.append(np.var(open_count(high, q) - open_count(low, q)))
open_var = np.array(open_var)
open_theory = np.log(1 + pi**2) / pi**2      # window holds M/2 levels
# tolerance: corrections of order 1/M and M/size, plus sampling error
assert np.all(np.abs(open_var - open_theory) < 0.06)
assert abs(open_var[1] - open_var[0]) < 0.07
assert np.all(open_var < 0.5 * (slope_theory * np.log(channels_open / 2) + offset))

# ---------- open diffusive wire: closed form against time integral ----------
points = 400
step = 1 / (points + 1)
rates = eigvalsh_tridiagonal(np.full(points, 2 / step**2),
                             np.full(points - 1, -1 / step**2))
root_time = np.linspace(1e-5, 1.8, 4000)
scaled_time = root_time**2                   # time in units L^2/D
return_sum = np.exp(-np.outer(scaled_time, rates)).sum(axis=1)


def wire_count_integral(window, theta=0.0):
    """GOE count variance; theta = k_B T / E_Th, window in units of E_Th."""
    thermal = np.ones_like(scaled_time)
    if theta > 0:
        z = pi * theta * scaled_time
        thermal = (z / np.sinh(z))**2
    f = np.sin(window * scaled_time / 2)**2 * return_sum * thermal * 2 / root_time
    return 4 / pi**2 * np.sum((f[1:] + f[:-1]) / 2 * np.diff(root_time))


def wire_count_formula(window):
    r = np.sqrt(2 * window)
    return np.log((np.cosh(r) - np.cos(r)) / (2 * window)) / pi**2


for test_window in (1.0, 2 * pi, 20.0):
    assert abs(wire_count_integral(test_window)
               / wire_count_formula(test_window) - 1) < 1e-3
wire_count_var = wire_count_formula(2 * pi)

# ---------- real transport: disordered lattice wires ----------
fermi = -1.05                                # in units of the hopping energy


def transmissions(width, length, disorder, number):
    """Eigenvalues T_n from recursive Green functions with clean leads."""
    site = np.arange(1, width + 1)
    q = pi * site / (width + 1)
    modes = np.sqrt(2 / (width + 1)) * np.sin(np.outer(site, q))
    half = (fermi + 2 * np.cos(q)) / 2
    is_open = np.abs(half) < 1
    root = np.sqrt(np.abs(1 - half**2))
    surface = np.where(is_open, half - 1j * root, half - np.sign(half) * root)
    lead = (modes * surface) @ modes.T
    base = fermi * np.eye(width) - chain(width)
    left, propagator = lead, None
    diagonal = np.arange(width)
    for column in range(length):
        inverse = np.broadcast_to(base - left, (number, width, width)).copy()
        inverse[:, diagonal, diagonal] -= disorder * (rng.random((number, width)) - 0.5)
        if column == length - 1:
            inverse -= lead
        left = np.linalg.inv(inverse)
        propagator = left if propagator is None else left @ propagator
    factor = modes[:, is_open] * np.sqrt(2 * root[is_open])
    return np.linalg.svd(factor.T @ propagator @ factor, compute_uv=False)**2


assert np.allclose(transmissions(10, 8, 0.0, 1), 1, atol=1e-8)   # clean wire
wire_widths, wire_length, wire_disorder, wire_samples = (10, 20, 30), 50, 1.5, 400
wire_rows = []
for width in wire_widths:
    t = transmissions(width, wire_length, wire_disorder, wire_samples)
    assert t.min() > -1e-9 and t.max() < 1 + 1e-7
    mixed = rng.permutation(t.ravel()).reshape(t.shape)
    wire_rows.append((t.shape[1], t.sum(axis=1).mean(),
                      np.var(t.sum(axis=1)), np.var(mixed.sum(axis=1))))
wire_rows = np.array(wire_rows)
assert np.all((wire_rows[:, 2] > 0.07) & (wire_rows[:, 2] < 0.25))
assert wire_rows[-1, 1] / wire_rows[0, 1] > 2
assert wire_rows[-1, 2] / wire_rows[0, 2] < 1.8
assert wire_rows[-1, 3] / wire_rows[0, 3] > 2
assert wire_rows[-1, 3] > 5 * wire_rows[-1, 2]

# ---------- silver wire, rough typical parameters ----------
lattice_nm, path_nm = 0.409, 20.0
length_nm, width_nm, thick_nm, temperature = 1000.0, 60.0, 30.0, 0.03
length, area = length_nm * 1e-9, width_nm * thick_nm * 1e-18
density = 4 / (lattice_nm * 1e-9)**3         # one conduction electron per atom
k_fermi = (3 * pi**2 * density)**(1 / 3)
v_fermi = const.hbar * k_fermi / const.m_e
e_fermi = const.m_e * v_fermi**2 / 2
diffusion = v_fermi * path_nm * 1e-9 / 3
spacing = 1 / (3 * density / (4 * e_fermi) * area * length)
e_thouless = const.hbar * diffusion / length**2
e_window = 2 * pi * e_thouless
g = e_window / spacing
quantum = const.e**2 / const.h
conductance = 2 * g * quantum
drude = (density * const.e**2 * path_nm * 1e-9 / (const.m_e * v_fermi)
         * area / length)
assert abs(conductance / drude - 1) < 1e-9

closed_var = slope_theory * np.log(g) + offset
rms = {"independent levels": 2 * np.sqrt(g),
       "closed GOE count": 2 * np.sqrt(closed_var),
       "open GOE count": 2 * np.sqrt(wire_count_var),
       "simulated-wire scale": 2 * np.sqrt(wire_rows[-1, 2])}
theta = const.k * temperature / e_thouless
thermal_ratio = np.sqrt(wire_count_integral(2 * pi, theta)
                        / wire_count_integral(2 * pi))
# dephasing estimate: hbar/t_phi = k_B T / (conductance of length L_phi in e^2/h)
dephasing_nm = length_nm * (2 * g / theta)**(1 / 3)
field_mT = const.h / (const.e * length * width_nm * 1e-9) * 1e3
spin_orbit_ratio = np.sqrt(1 / 4)            # variance scales as 1/beta

print(f"GOE: matrix size {size}, samples {samples}")
for w, v, p in zip(windows, goe_var, ind_var):
    print(f"window {w:2d} levels: var GOE {v:.3f}, independent {p:.2f}")
print(f"log slope: found {slope_found:.3f}, 2/pi^2 = {slope_theory:.4f}")
print(f"measured constant c = {offset:.3f}")
for s, v in zip(smooth_widths, smooth_goe):
    print(f"Gaussian width {s:2d} levels: GOE variance {v:.3f}")
print(f"Gaussian theory GOE 1/pi = {1 / pi:.4f}")
print(f"Gaussian width 4, GSE: {smooth_gse:.4f}, theory {1 / (4 * pi):.4f}")
print(f"closed lattice {nx} x {ny}, disorder {lattice_disorder} hopping")
for w, v, law in zip(lattice_windows, lattice_var, lattice_law):
    print(f"lattice window {w} levels: var {v:.3f}, log law {law:.3f}")
for m, v in zip(channels_open, open_var):
    print(f"open cavity M = {m}, {m // 2} levels: variance {v:.3f}")
print(f"open cavity theory: {open_theory:.4f}")
print(f"open diffusive wire at E_c: count variance {wire_count_var:.4f}")
print(f"lattice wires: length {wire_length} sites, disorder {wire_disorder} hopping")
print(f"lattice wires: E = {fermi} hopping, samples {wire_samples}")
for w, row in zip(wire_widths, wire_rows):
    print(f"width {w}: channels {row[0]:.0f}, mean g {row[1]:.2f}, "
          f"var g {row[2]:.3f}, independent T {row[3]:.2f}")
print(f"Ag wire: {length_nm:.0f} x {width_nm:.0f} x {thick_nm:.0f} nm")
print(f"Ag lattice constant {lattice_nm} nm, mean free path {path_nm:.0f} nm")
print(f"electron density = {density * 1e-6:.3e} cm^-3")
print(f"Fermi energy = {e_fermi / const.e:.3f} eV")
print(f"Fermi velocity = {v_fermi * 100:.3e} cm/s")
print(f"diffusion constant = {diffusion * 1e4:.1f} cm^2/s")
print(f"level spacing per spin = {spacing / const.e * 1e6:.5f} micro-eV")
print(f"E_Th = {e_thouless / const.e * 1e6:.3f} micro-eV")
print(f"E_c = h D/L^2 = {e_window / const.e * 1e6:.2f} micro-eV")
print(f"g = levels per spin in E_c = {g:.1f}")
print(f"G = {conductance * 1e3:.2f} mS, resistance = {1 / conductance:.2f} ohm")
print(f"closed GOE count variance at g = {closed_var:.3f}")
for name, value in rms.items():
    print(f"rms G, {name}: {value:.3f} e^2/h = {value * quantum * 1e6:.1f} micro-S")
print(f"temperature = {temperature} K, k_B T/E_Th = {theta:.3f}")
print(f"thermal factor on rms open count = {thermal_ratio:.3f}")
print(f"dephasing length, order of magnitude = {dephasing_nm / 1000:.1f} micrometre")
print(f"localization length scale g L = {g * length_nm / 1e6:.2f} mm")
print(f"field for one flux quantum h/e in L x width = {field_mT:.1f} mT")
print(f"strong spin-orbit factor on rms = {spin_orbit_ratio:.2f}")
print("OK")
```

Running it gives:

```
GOE: matrix size 200, samples 1200
window  2 levels: var GOE 0.583, independent 2.02
window  4 levels: var GOE 0.738, independent 3.94
window  8 levels: var GOE 0.870, independent 7.72
window 16 levels: var GOE 1.019, independent 14.94
window 32 levels: var GOE 1.150, independent 27.29
log slope: found 0.204, 2/pi^2 = 0.2026
measured constant c = 0.450
Gaussian width  4 levels: GOE variance 0.316
Gaussian width  8 levels: GOE variance 0.317
Gaussian width 16 levels: GOE variance 0.305
Gaussian theory GOE 1/pi = 0.3183
Gaussian width 4, GSE: 0.0756, theory 0.0796
closed lattice 16 x 25, disorder 2.0 hopping
lattice window 2 levels: var 0.614, log law 0.591
lattice window 4 levels: var 0.745, log law 0.731
open cavity M = 12, 6 levels: variance 0.245
open cavity M = 24, 12 levels: variance 0.242
open cavity theory: 0.2417
open diffusive wire at E_c: count variance 0.0378
lattice wires: length 50 sites, disorder 1.5 hopping
lattice wires: E = -1.05 hopping, samples 400
width 10: channels 7, mean g 1.77, var g 0.138, independent T 0.59
width 20: channels 13, mean g 3.59, var g 0.152, independent T 1.53
width 30: channels 20, mean g 5.56, var g 0.156, independent T 2.36
Ag wire: 1000 x 60 x 30 nm
Ag lattice constant 0.409 nm, mean free path 20 nm
electron density = 5.846e+22 cm^-3
Fermi energy = 5.493 eV
Fermi velocity = 1.390e+08 cm/s
diffusion constant = 92.7 cm^2/s
level spacing per spin = 0.06959 micro-eV
E_Th = 6.100 micro-eV
E_c = h D/L^2 = 38.32 micro-eV
g = levels per spin in E_c = 550.7
G = 42.67 mS, resistance = 23.44 ohm
closed GOE count variance at g = 1.729
rms G, independent levels: 46.933 e^2/h = 1818.2 micro-S
rms G, closed GOE count: 2.630 e^2/h = 101.9 micro-S
rms G, open GOE count: 0.389 e^2/h = 15.1 micro-S
rms G, simulated-wire scale: 0.790 e^2/h = 30.6 micro-S
temperature = 0.03 K, k_B T/E_Th = 0.424
thermal factor on rms open count = 0.989
dephasing length, order of magnitude = 13.7 micrometre
localization length scale g L = 0.55 mm
field for one flux quantum h/e in L x width = 68.9 mT
strong spin-orbit factor on rms = 0.50
OK
```
